# Dielectric Loss Peak of a Hydroxyl Dipole with Two Orientations: verification in Python

```python
"""Debye loss peak of a hydroxyl dipole that reorients between two wells.

Result under test: the dielectric loss peaks at
    f_peak = 2 p nu exp(-E/kT) / (2 pi)
nu : rate of attempts to climb the barrier (1/s)
E  : barrier (eV);  kT : thermal energy (eV)
p  : fraction of activations that end in the other well
     (1/2 if the origin is forgotten at the top, 1 if nu counts full flips)
The strength of the relaxation is N mu^2 / (3 eps0 kT) for random axes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

EV = const.e
KB_EV = const.k / EV
DEBYE = 1e-21 / const.c            # C m

barrier = 0.40                     # eV
attempt = 1e13                     # 1/s
temperature = 300.0                # K
eps_inf = 2.7
density_nm3 = 0.5                  # hydroxyls per nm^3
dipole_debye = 1.0                 # reversing component
kT = KB_EV * temperature
mu = dipole_debye * DEBYE
density = density_nm3 * 1e27


def activation_rate(T, E=barrier):
    return attempt * np.exp(-E / (KB_EV * T))


def peak_frequency(T, p, E=barrier):
    return 2 * p * activation_rate(T, E) / (2 * np.pi)


def maximum(func, low, high):
    """Position and height of the maximum, searched in ln(x)."""
    res = minimize_scalar(lambda z: -func(np.exp(z)), method="bounded",
                          bounds=(np.log(low), np.log(high)),
                          options={"xatol": 1e-6})
    return np.exp(res.x), -res.fun


k_act = activation_rate(temperature)
f_half = peak_frequency(temperature, 0.5)
f_full = peak_frequency(temperature, 1.0)
tau = 1 / k_act                    # relaxation time for p = 1/2


# Driven rate equations, integrated in time; time unit 1/k_act.
def driven_response(x, p, amplitude=0.01):
    period = 2 * np.pi / x
    cycles = int(np.ceil(25 / period)) + 1

    def rhs(s, y):
        u = amplitude * np.cos(x * s)
        return -p * np.exp(-u) * y + p * np.exp(u) * (1 - y)

    times = (cycles - 1 + np.arange(64) / 64) * period
    sol = solve_ivp(rhs, (0, cycles * period), [0.5], t_eval=times,
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    m = 2 * sol.y[0] - 1
    in_phase = 2 * np.mean(m * np.cos(x * times)) / amplitude
    lagging = 2 * np.mean(m * np.sin(x * times)) / amplitude
    return in_phase, lagging


for x in (0.3, 1.0, 4.0):
    real, loss = driven_response(x, 0.5)
    debye = 1 / (1 + 1j * x)
    assert abs(real - debye.real) < 1e-3
    assert abs(loss + debye.imag) < 1e-3
driven_peaks = []
for p, predicted in ((0.5, f_half), (1.0, f_full)):
    x_peak, height = maximum(lambda x: driven_response(x, p)[1], 0.2, 6.0)
    f_driven = x_peak * k_act / (2 * np.pi)
    driven_peaks.append(f_driven)
    assert abs(f_driven / predicted - 1) < 5e-3   # flat top limits accuracy
    assert abs(height - 0.5) < 1e-3
assert abs(f_half - 0.30e6) < 0.01e6

# Relaxation strength from Boltzmann populations of randomly oriented axes.
strength = density * mu**2 / (3 * const.epsilon_0 * kT * EV)
weak_field = 1e6                   # V/m
a_weak = mu * weak_field / (kT * EV)
mean_cos = quad(lambda c: c * np.tanh(a_weak * c), 0, 1)[0]
strength_direct = density * mu * mean_cos / (const.epsilon_0 * weak_field)
assert abs(strength_direct / strength - 1) < 1e-4


def permittivity(f):
    return eps_inf + strength / (1 + 2j * np.pi * f * tau)


def loss_tangent(f):
    eps = permittivity(f)
    return -eps.imag / eps.real


f_tan, tan_max = maximum(loss_tangent, 1e4, 1e7)
f_tan_formula = f_half * np.sqrt((eps_inf + strength) / eps_inf)
assert abs(f_tan / f_tan_formula - 1) < 1e-4

# Gaussian spread of barriers.
spread = 0.05                      # eV
offsets = np.linspace(-6 * spread, 6 * spread, 2401)
weights = np.exp(-offsets**2 / (2 * spread**2))
weights /= weights.sum()


def spread_loss(f):
    w_tau = 2 * np.pi * f * tau * np.exp(offsets / kT)
    return np.sum(weights * w_tau / (1 + w_tau**2))


f_spread, h_spread = maximum(spread_loss, 1e4, 1e7)
assert abs(f_spread / f_half - 1) < 1e-3


def width_decades(func, height):
    upper = brentq(lambda z: func(f_half * np.exp(z)) - height / 2, 0, 15)
    lower = brentq(lambda z: func(f_half * np.exp(z)) - height / 2, -15, 0)
    return (upper - lower) / np.log(10)


width_single = width_decades(lambda f: -permittivity(f).imag, strength / 2)
width_spread = width_decades(spread_loss, h_spread)
assert abs(width_single - 2 * np.arccosh(2) / np.log(10)) < 1e-6
assert h_spread < 0.5 and width_spread > width_single


# Unequal wells: rates from a rate matrix, strength from populations.
def asymmetry_factors(delta):
    out_low = 0.5 * np.exp(-delta / (2 * kT))
    out_high = 0.5 * np.exp(delta / (2 * kT))
    matrix = np.array([[-out_low, out_high], [out_low, -out_high]])
    rate = np.max(-np.linalg.eigvals(matrix).real)

    def polarization(h):
        energy = np.array([-delta / 2 - h, delta / 2 + h])
        pop = np.exp(-energy / kT)
        return (pop[0] - pop[1]) / pop.sum()

    h = 1e-5
    slope = (polarization(h) - polarization(-h)) / (2 * h)
    return rate, slope * kT


asymmetry = 0.05                   # eV
rate_asym, strength_asym = asymmetry_factors(asymmetry)
assert abs(rate_asym / np.cosh(asymmetry / (2 * kT)) - 1) < 1e-9
assert abs(strength_asym * np.cosh(asymmetry / (2 * kT))**2 - 1) < 1e-5
bias_field = 1e8                   # V/m, equal to 1 MV/cm
bias_split = 2 * mu * bias_field / EV
rate_bias, strength_bias = asymmetry_factors(bias_split)

# Lorentz local field acting on each dipole.
y_inf = (eps_inf - 1) / (eps_inf + 2)


def local_field_loss(f):
    y = y_inf + (strength / 3) / (1 + 2j * np.pi * f * tau)
    return -((1 + 2 * y) / (1 - y)).imag


f_local, h_local = maximum(local_field_loss, 1e4, 1e7)
shift_formula = 1 - (strength / 3) / (1 - y_inf)
assert abs(f_local / f_half - shift_formula) < 1e-4

# Proton on a twofold rotor, U = E sin^2(phi), with rough OH geometry.
bond_nm, angle_deg = 0.096, 117.0
arm = bond_nm * 1e-9 * np.sin(np.radians(angle_deg))
inertia = const.m_p * arm**2
omega = np.sqrt(2 * barrier * EV / inertia)
hbar_omega = const.hbar * omega / EV


def classical_flux(T):
    beta = 1 / (KB_EV * T)
    config = quad(lambda q: np.exp(-beta * barrier * np.sin(q)**2),
                  -np.pi / 2, np.pi / 2, points=[0])[0]
    speed = np.sqrt(const.k * T / (2 * np.pi * inertia))
    return speed * np.exp(-beta * barrier) / config


flux = classical_flux(temperature)
rotor_attempt = 2 * flux * np.exp(barrier / kT)    # two barriers per well
assert abs(rotor_attempt / (omega / np.pi) - 1) < 0.03  # anharmonic well
T1, T2 = 295.0, 305.0
slope_energy = (np.log(classical_flux(T2) / classical_flux(T1))
                / (1 / (KB_EV * T1) - 1 / (KB_EV * T2)))
assert abs(slope_energy - barrier) < 0.002

rot_const = const.hbar**2 / (2 * inertia) / EV
n_wave = np.arange(-50, 51)
hamiltonian = np.diag(rot_const * n_wave**2 + barrier / 2)
coupling = np.full(len(n_wave) - 2, -barrier / 4)
hamiltonian += np.diag(coupling, 2) + np.diag(coupling, -2)
levels = np.linalg.eigvalsh(hamiltonian)
z_well = np.sum(np.exp(-levels / kT)) / 2

t_mid = (np.arange(200) + 0.5) / 200 * np.pi - np.pi / 2
energies = np.linspace(0, barrier + 1.0, 5601)
exponent = np.empty_like(energies)
for i, energy in enumerate(energies):
    gap = barrier - energy
    if gap > 0:
        s = np.sqrt(gap / barrier)
        integrand = s * np.cos(t_mid)**2 / np.sqrt(1 - (s * np.sin(t_mid))**2)
        action = np.sqrt(2 * inertia * gap * EV) * integrand.mean() * np.pi
        exponent[i] = 2 * action / const.hbar
    else:
        exponent[i] = 2 * np.pi * gap / hbar_omega
transmission = 1 / (1 + np.exp(exponent))
quantum_flux = (trapezoid(transmission * np.exp(-energies / kT), energies)
                * EV / (const.h * z_well))
quantum_factor = quantum_flux / flux
half_u = hbar_omega / (2 * kT)
harmonic_factor = np.sinh(half_u) / np.sin(half_u)
# The harmonic estimate omits the anharmonic shape of well and barrier.
assert abs(quantum_factor / harmonic_factor - 1) < 0.10

hot = 398.0
print(f"barrier                              {barrier:.2f} eV")
print(f"attempt rate                         {attempt:.1e} 1/s")
print(f"temperature                          {temperature:.0f} K")
print(f"thermal energy kT                    {kT:.5f} eV")
print(f"barrier / kT                         {barrier / kT:.3f}")
print(f"Boltzmann factor                     {np.exp(-barrier / kT):.3e}")
print(f"activation rate k                    {k_act:.3e} 1/s")
print(f"relaxation time, p=1/2               {tau * 1e6:.3f} us")
print(f"relaxation time, p=1                 {tau * 5e5:.3f} us")
print(f"loss peak, p=1/2                     {f_half / 1e6:.3f} MHz")
print(f"loss peak, p=1                       {f_full / 1e6:.3f} MHz")
print(f"driven-equation peak, p=1/2          {driven_peaks[0] / 1e6:.3f} MHz")
print(f"driven-equation peak, p=1            {driven_peaks[1] / 1e6:.3f} MHz")
print("Where p enters below, p=1/2; the rotor lines do not use p")
print(f"high-frequency permittivity          {eps_inf:.2f}")
print(f"hydroxyl density                     {density_nm3:.2f} nm^-3")
print(f"reversing dipole                     {dipole_debye:.2f} D")
print(f"reversing dipole in SI               {mu:.4e} C m")
print(f"relaxation strength                  {strength:.4f}")
print(f"strength from populations            {strength_direct:.4f}")
print(f"peak loss eps''                      {strength / 2:.4f}")
print(f"tan delta at the loss peak           {loss_tangent(f_half):.5f}")
print(f"largest tan delta                    {tan_max:.5f}")
print(f"tan delta peak / loss peak frequency {f_tan / f_half:.4f}")
print(f"tan delta at 1 GHz                   {loss_tangent(1e9):.2e}")
print(f"loss peak at {hot:.0f} K                  "
      f"{peak_frequency(hot, 0.5) / 1e6:.2f} MHz")
for e_round in (0.395, 0.405):
    print(f"loss peak for barrier {e_round:.3f} eV       "
          f"{peak_frequency(temperature, 0.5, e_round) / 1e6:.3f} MHz")
print(f"barrier spread (std. deviation)      {spread:.3f} eV")
print(f"spread: peak frequency               {f_spread / 1e6:.3f} MHz")
print(f"spread: height / single-barrier      {2 * h_spread:.3f}")
print(f"full width at half height, single    {width_single:.3f} decades")
print(f"full width at half height, spread    {width_spread:.3f} decades")
print(f"well asymmetry                       {asymmetry:.3f} eV")
print(f"asymmetry: rate factor               {rate_asym:.3f}")
print(f"asymmetry: strength factor           {strength_asym:.3f}")
print(f"steady field                         {bias_field / 1e8:.1f} MV/cm")
print(f"field: well splitting                {bias_split:.5f} eV")
print(f"field: rate factor                   {rate_bias:.4f}")
print(f"field: strength factor               {strength_bias:.4f}")
print(f"local field: frequency factor        {f_local / f_half:.4f}")
print(f"local field: height factor           {h_local / (strength / 2):.3f}")
print(f"rotor: OH length                     {bond_nm:.3f} nm")
print(f"rotor: bond angle                    {angle_deg:.0f} degrees")
print(f"rotor: moment of inertia             {inertia:.3e} kg m^2")
print(f"rotor: vibration quantum             {hbar_omega:.4f} eV")
print(f"rotor: classical attempt rate        {rotor_attempt:.2e} 1/s")
print(f"rotor: Arrhenius slope               {slope_energy:.4f} eV")
print(f"rotor: semiclassical/classical rate  {quantum_factor:.2f}")
print(f"rotor: harmonic estimate of ratio    {harmonic_factor:.2f}")
print("checks complete")
```

Printed output:

```
barrier                              0.40 eV
attempt rate                         1.0e+13 1/s
temperature                          300 K
thermal energy kT                    0.02585 eV
barrier / kT                         15.473
Boltzmann factor                     1.907e-07
activation rate k                    1.907e+06 1/s
relaxation time, p=1/2               0.524 us
relaxation time, p=1                 0.262 us
loss peak, p=1/2                     0.303 MHz
loss peak, p=1                       0.607 MHz
driven-equation peak, p=1/2          0.303 MHz
driven-equation peak, p=1            0.607 MHz
Where p enters below, p=1/2; the rotor lines do not use p
high-frequency permittivity          2.70
hydroxyl density                     0.50 nm^-3
reversing dipole                     1.00 D
reversing dipole in SI               3.3356e-30 C m
relaxation strength                  0.0506
strength from populations            0.0506
peak loss eps''                      0.0253
tan delta at the loss peak           0.00928
largest tan delta                    0.00928
tan delta peak / loss peak frequency 1.0093
tan delta at 1 GHz                   5.68e-06
loss peak at 398 K                  13.70 MHz
loss peak for barrier 0.395 eV       0.368 MHz
loss peak for barrier 0.405 eV       0.250 MHz
barrier spread (std. deviation)      0.050 eV
spread: peak frequency               0.303 MHz
spread: height / single-barrier      0.519
full width at half height, single    1.144 decades
full width at half height, spread    2.436 decades
well asymmetry                       0.050 eV
asymmetry: rate factor               1.505
asymmetry: strength factor           0.441
steady field                         1.0 MV/cm
field: well splitting                0.00416 eV
field: rate factor                   1.0032
field: strength factor               0.9935
local field: frequency factor        0.9736
local field: height factor           2.521
rotor: OH length                     0.096 nm
rotor: bond angle                    117 degrees
rotor: moment of inertia             1.224e-47 kg m^2
rotor: vibration quantum             0.0674 eV
rotor: classical attempt rate        3.20e+13 1/s
rotor: Arrhenius slope               0.3995 eV
rotor: semiclassical/classical rate  1.71
rotor: harmonic estimate of ratio    1.77
checks complete
```
